# Site Exclusion and the Equilibrium Occupation of Competing Lattice Defects: test program

```python
# Result under test: non-interacting defects competing for one lattice site have
#   c_i = x_i / (1 + sum_j x_j),   x_i = g_i exp(-E_i / kT)
# c_i: fraction of sites holding defect i;  E_i: formation energy at fixed
# chemical potentials;  g_i: internal degeneracy relative to the host site.
# S = sum of all x_i;  X = total occupied fraction;  w = energy per pair of
# occupied neighbours;  z = number of neighbours of a site.
import itertools
import numpy as np
from scipy.constants import k as k_joule, e as e_charge
from scipy.optimize import brentq
from scipy.special import gammaln

K_EV = k_joule / e_charge


def site_occupations(x):
    x = np.asarray(x, dtype=float)
    return x / (1.0 + x.sum())


# ---- Test: every microstate of a small lattice, from total energies ----
# Site states: host atom A, vacancy, impurity B, split pair A-A.
kT_test = 0.1
internal_states = np.array([2, 1, 2, 4])
site_energy = np.array([-3.0, 0.0, -2.2, -5.5])
atoms_A = np.array([1, 0, 0, 2])
atoms_B = np.array([0, 0, 1, 0])
mu_A, mu_B = -2.8, -2.15
n_sites = 5
micro_species = np.repeat(np.arange(4), internal_states)
configs = np.array(list(itertools.product(micro_species, repeat=n_sites)))
counts = np.stack([(configs == s).sum(axis=1) for s in range(4)], axis=1)


def enumerate_lattice(energies):
    total = counts @ energies
    total = total - mu_A * (counts @ atoms_A) - mu_B * (counts @ atoms_B)
    weight = np.exp(-(total - total.min()) / kT_test)
    weight /= weight.sum()
    mean = weight @ counts
    cov = (counts * weight[:, None]).T @ counts - np.outer(mean, mean)
    return mean / n_sites, cov / n_sites


formation = (site_energy - site_energy[0] - mu_A * (atoms_A - atoms_A[0])
             - mu_B * (atoms_B - atoms_B[0]))[1:]
x_test = internal_states[1:] / internal_states[0] * np.exp(-formation / kT_test)
c_test = site_occupations(x_test)
c_enum, cov_enum = enumerate_lattice(site_energy)
assert np.allclose(c_enum[1:], c_test, rtol=1e-10)
cov_formula = np.diag(c_test) - np.outer(c_test, c_test)
assert np.allclose(cov_enum[1:, 1:], cov_formula, atol=1e-10)
step = 1e-4
for j in range(3):
    shift = np.zeros(4)
    shift[j + 1] = step
    up = enumerate_lattice(site_energy + shift)[0][1:]
    down = enumerate_lattice(site_energy - shift)[0][1:]
    slope = (up - down) / (2 * step)
    assert np.allclose(-kT_test * slope, cov_formula[:, j], atol=1e-5)

# ---- Test: most probable integer populations from the counting of arrangements ----
M = 900
x_two = np.array([0.8, 0.35])
n1, n2 = np.meshgrid(np.arange(M + 1), np.arange(M + 1), indexing="ij")
n0 = M - n1 - n2
allowed = n0 >= 0
log_weight = (gammaln(M + 1) - gammaln(np.where(allowed, n0, 0) + 1)
              - gammaln(n1 + 1) - gammaln(n2 + 1)
              + n1 * np.log(x_two[0]) + n2 * np.log(x_two[1]))
log_weight = np.where(allowed, log_weight, -np.inf)
mode = np.array(np.unravel_index(np.argmax(log_weight), log_weight.shape))
mode_formula = M * site_occupations(x_two)
assert np.all(np.abs(mode - mode_formula) <= 2.0)  # integer rounding and 1/M terms

# ---- Test: first interaction correction, infinite chain (z = 2), transfer matrix ----
for w_over_kT in (0.7, -0.7):
    S_small = 1e-5
    transfer = np.array([[1.0, np.sqrt(S_small)],
                         [np.sqrt(S_small), S_small * np.exp(-w_over_kT)]])
    vec = np.linalg.eigh(transfer)[1][:, -1]
    coefficient = (1.0 - vec[1] ** 2 / S_small) / S_small
    assert abs(coefficient - (1 + 2 * (1 - np.exp(-w_over_kT)))) < 1e-3

# ---- Test: pairs that cover two adjacent sites of a ring ----
ring = 14
y_pair = 0.2
z_sum = pair_sum = 0.0
for mask in range(2 ** ring):
    rotated = ((mask << 1) | (mask >> (ring - 1))) & (2 ** ring - 1)
    if mask & rotated == 0:
        n_pairs = bin(mask).count("1")
        z_sum += y_pair ** n_pairs
        pair_sum += n_pairs * y_pair ** n_pairs
pairs_enum = pair_sum / z_sum / ring
root = np.sqrt(1 + 4 * y_pair)
pairs_formula = y_pair / (0.5 * (1 + root) * root)
assert abs(pairs_enum - pairs_formula) < 1e-9
pairs_one_site = y_pair / (1 + y_pair)
assert abs(pairs_one_site - pairs_enum) > 0.02

# ---- Worked example: nitrogen sublattice of TiN, round model energies ----
T = 1073.15
kT = K_EV * T
a_nm = 0.424
site_density = 4 / (a_nm * 1e-7) ** 3
names = ["N vacancy", "O on N site", "C on N site", "N-N split pair"]
E = np.array([0.35, 0.30, 0.40, 1.50])
g = np.array([1, 1, 1, 4])
host_removed = np.array([1, 1, 1, -1])  # nitrogen atoms given to the reservoir
x = g * np.exp(-E / kT)
c = site_occupations(x)
S = x.sum()
X = c.sum()

print(f"enumeration: c = {c_enum[1]:.6f}, {c_enum[2]:.6f}, {c_enum[3]:.6f}")
print(f"formula:     c = {c_test[0]:.6f}, {c_test[1]:.6f}, {c_test[2]:.6f}")
print(f"most probable counts, {M} sites: {mode[0]}, {mode[1]}; "
      f"formula {mode_formula[0]:.2f}, {mode_formula[1]:.2f}")
print(f"ring pairs per site, y = {y_pair}: enumerated {pairs_enum:.5f}, "
      f"one-site formula {pairs_one_site:.5f}")
print(f"T = {T:.2f} K, kT = {kT:.5f} eV")
print(f"lattice constant = {a_nm} nm, N sites = {site_density:.3e} cm^-3")
for name, Ei, gi, xi, ci in zip(names, E, g, x, c):
    print(f"{name}: E = {Ei:.2f} eV, g = {gi}, x = {xi:.4e}, "
          f"c = {ci:.4e}, density = {ci * site_density:.3e} cm^-3")
print(f"sum of x = {S:.5f}, 1 + sum = {1 + S:.5f}")
print(f"total occupied fraction = {X:.5f}, host fraction = {1 - X:.5f}")
print(f"dilute estimate too large by {100 * S:.2f} %")

print("lowering the nitrogen chemical potential (fractions of N sites):")
for d_mu in (0.0, -0.1, -0.2, -0.3):
    x_mu = g * np.exp(-(E + host_removed * d_mu) / kT)
    c_mu = site_occupations(x_mu)
    separate = (x_mu / (1 + x_mu)).sum()
    print(f"shift {d_mu:+.1f} eV: exclusion {c_mu.sum():.4f}, "
          f"dilute {x_mu.sum():.4f}, separately normalized {separate:.4f}")
assert separate > 1.0 and c_mu.sum() < 1.0
print(f"at {d_mu:+.1f} eV: vacancy {c_mu[0]:.4f}, O {c_mu[1]:.4f}, C {c_mu[2]:.4f}")

# ---- Neglected effect: neighbour interactions, Monte Carlo on the fcc sublattice ----
z = 12
cells = 12
width = 2 * cells
grid = np.array(list(itertools.product(range(width), repeat=3)))
sites = grid[grid.sum(axis=1) % 2 == 0]
number = np.zeros((width, width, width), dtype=int)
number[tuple(sites.T)] = np.arange(len(sites))
steps_nn = [v for v in itertools.product((-1, 0, 1), repeat=3)
            if sum(abs(q) for q in v) == 2]
assert len(steps_nn) == z
neighbours = np.array([number[tuple(((sites + np.array(v)) % width).T)]
                       for v in steps_nn])
parity = 2 * (sites[:, 0] % 2) + sites[:, 1] % 2
groups = [np.flatnonzero(parity == p) for p in range(4)]
group_nn = [neighbours[:, idx] for idx in groups]


def monte_carlo(w, sweeps=2500, warmup=300, seed=7):
    rng = np.random.default_rng(seed)
    factor = S * np.exp(-w * np.arange(z + 1) / kT)
    chance = factor / (1 + factor)
    occupied = np.zeros(len(sites), dtype=int)
    record = []
    for sweep in range(warmup + sweeps):
        for idx, nn in zip(groups, group_nn):
            occupied[idx] = rng.random(len(idx)) < chance[occupied[nn].sum(axis=0)]
        if sweep >= warmup:
            record.append(occupied.mean())
    blocks = np.array(record).reshape(25, -1).mean(axis=1)
    return blocks.mean(), blocks.std(ddof=1) / np.sqrt(len(blocks))


print(f"neighbour interactions, z = {z}, {len(sites)} sites simulated:")
for w in (0.02, -0.02):
    X_mc, err = monte_carlo(w)
    strength = z * (1 - np.exp(-w / kT))
    X_est = brentq(lambda q: q / (1 - q) - S * np.exp(-strength * q), 1e-9, 0.3)
    # the estimate omits higher correlations, expected at the per-cent level here
    assert abs(X_est / X_mc - 1) < 0.03
    print(f"w = {1000 * w:+.0f} meV: X = {X_mc:.5f} +- {err:.5f}, estimate {X_est:.5f}, "
          f"change {100 * (X_mc / X - 1):+.1f} %")
    print(f"   interaction coefficient z(1-exp(-w/kT)) = {strength:+.3f}"
          " (exclusion: 1)")
w_equal = -kT * np.log(1 - 1 / z)
print(f"repulsion that equals exclusion at first order: {1000 * w_equal:.2f} meV")

# ---- Other neglected effects for the same film ----
X_lower = site_occupations(g * np.exp(-(E - 0.1) / kT)).sum()
print(f"all E lower by 0.1 eV: X = {X_lower:.4f}, "
      f"each x times {np.exp(0.1 / kT):.3f}")
x_vib = x * np.array([np.e, 1, 1, 1])
c_vib = site_occupations(x_vib)
print(f"vacancy entropy +1 k: vacancy {c_vib[0]:.5f}, O {c_vib[1]:.5f}, "
      f"C {c_vib[2]:.5f}")
T_use = 400.0
X_use = site_occupations(g * np.exp(-E / (K_EV * T_use))).sum()
print(f"equilibrium at {T_use:.0f} K with the same E: X = {X_use:.3e}")
print("all good")
```

It prints:

```
enumeration: c = 0.048669, 0.160482, 0.071617
formula:     c = 0.048669, 0.160482, 0.071617
most probable counts, 900 sites: 335, 146; formula 334.88, 146.51
ring pairs per site, y = 0.2: enumerated 0.12732, one-site formula 0.16667
T = 1073.15 K, kT = 0.09248 eV
lattice constant = 0.424 nm, N sites = 5.248e+22 cm^-3
N vacancy: E = 0.35 eV, g = 1, x = 2.2715e-02, c = 2.1131e-02, density = 1.109e+21 cm^-3
O on N site: E = 0.30 eV, g = 1, x = 3.9005e-02, c = 3.6286e-02, density = 1.904e+21 cm^-3
C on N site: E = 0.40 eV, g = 1, x = 1.3228e-02, c = 1.2306e-02, density = 6.458e+20 cm^-3
N-N split pair: E = 1.50 eV, g = 4, x = 3.6115e-07, c = 3.3597e-07, density = 1.763e+16 cm^-3
sum of x = 0.07495, 1 + sum = 1.07495
total occupied fraction = 0.06972, host fraction = 0.93028
dilute estimate too large by 7.49 %
lowering the nitrogen chemical potential (fractions of N sites):
shift +0.0 eV: exclusion 0.0697, dilute 0.0749, separately normalized 0.0728
shift -0.1 eV: exclusion 0.1810, dilute 0.2210, separately normalized 0.2035
shift -0.2 eV: exclusion 0.3945, dilute 0.6516, separately normalized 0.5213
shift -0.3 eV: exclusion 0.6577, dilute 1.9215, separately normalized 1.1213
at -0.3 eV: vacancy 0.1993, O 0.3423, C 0.1161
neighbour interactions, z = 12, 6912 sites simulated:
w = +20 meV: X = 0.06083 +- 0.00006, estimate 0.06103, change -12.8 %
   interaction coefficient z(1-exp(-w/kT)) = +2.334 (exclusion: 1)
w = -20 meV: X = 0.08760 +- 0.00011, estimate 0.08824, change +25.6 %
   interaction coefficient z(1-exp(-w/kT)) = -2.897 (exclusion: 1)
repulsion that equals exclusion at first order: 8.05 meV
all E lower by 0.1 eV: X = 0.1810, each x times 2.949
vacancy entropy +1 k: vacancy 0.05543, O 0.03501, C 0.01187
equilibrium at 400 K with the same E: X = 2.140e-04
all good
```
